\section*{Coherence conductivity from the Wigner transport equation}

In a crystal with many phonon branches, heat is carried by the populations of the modes and also by the coherences between modes that share a wavevector. The problems below derive both contributions and evaluate them for a model of a hafnium-based memory oxide.

\textbf{Conventions.} The cell volume is $V$ and there are $N_q$ wavevectors $q$, so the sample volume is $VN_q$. Temperature varies along $x$, $\partial_x$ acts on $x$, $\partial_q$ acts on the $x$ component of $q$, and $\kappa$ is defined by $J=-\kappa\,\partial_xT$ for the $x$ component of the heat flux. All velocities are $x$ components. Displacements $u$ and momenta $p$ are mass-scaled, and their Fourier phases contain the actual positions of the atoms. The dynamical matrix $D(q)$ is Hermitian and positive definite, with $D(-q)=D(q)^*$. Frequencies are angular, $[A,B]=AB-BA$ and $\{A,B\}=AB+BA$. The rate $\Gamma_s=1/\tau_s$ is the decay rate of the population of mode $s$.

\subsection*{Problem 1: The drift equation}

Harmonic motion obeys $\dot u=p$ and $\dot p=-Du$ at each $q$. Find the equation of motion of the phonon density matrix when it varies slowly along $x$.

\textbf{Solution.} Let $\Omega=\sqrt D$ and define
\begin{equation}
a=\frac{1}{\sqrt{2\hbar}}\left(D^{1/4}u+iD^{-1/4}p\right).
\end{equation}
Then $\dot a\propto D^{1/4}p-iD^{3/4}u$, which is $\dot a=-i\Omega a$. The one-body density matrix $\rho_{bc}(q_1,q_2)=\langle a_c^\dagger(q_2)\,a_b(q_1)\rangle$ therefore obeys
\begin{equation}
i\,\partial_t\rho=\Omega(q_1)\rho-\rho\,\Omega(q_2).
\end{equation}
Set $q_1=q+k/2$ and $q_2=q-k/2$, with $k$ along $x$. Slow variation in space means small $k$. To first order in $k$, with $v=\partial_q\Omega$,
\begin{equation}
i\,\partial_t\rho=[\Omega,\rho]+\frac{k}{2}\{v,\rho\}.
\end{equation}
The Wigner matrix is $W(x,q)=\sum_k\rho(q+k/2,q-k/2)\,e^{ikx}$, so $ik$ becomes $\partial_x$:
\begin{equation}
\partial_tW+i[\Omega,W]+\tfrac12\{v,\partial_xW\}=0.
\label{drift}
\end{equation}
In the basis of the modes, the diagonal elements of $W$ are populations and the off-diagonal elements are coherences.

\subsection*{Problem 2: The velocity matrix}

Express $v=\partial_q\Omega$ through the derivative of $D$.

\textbf{Solution.} Differentiating $\Omega^2=D$ gives $\Omega v+v\Omega=\partial_qD$. Take matrix elements between normalised eigenvectors, $De_s=\omega_s^2e_s$:
\begin{equation}
v_{ss'}=\frac{e_s^\dagger(\partial_qD)\,e_{s'}}{\omega_s+\omega_{s'}}.
\label{vel}
\end{equation}
For a non-degenerate mode the Hellmann--Feynman theorem gives $e_s^\dagger(\partial_qD)e_s=\partial_q\omega_s^2$, so $v_{ss}=\partial_q\omega_s$ is the group velocity. The off-diagonal elements measure how the eigenvectors mix as $q$ changes. Since $v$ is Hermitian, $v_{ss'}v_{s's}=|v_{ss'}|^2$.

\subsection*{Problem 3: The heat flux}

Take the energy density as $(VN_q)^{-1}\sum_q\hbar\,\mathrm{Tr}(\Omega W)$, apart from a constant. Find the flux that belongs to it.

\textbf{Solution.} Multiply (\ref{drift}) by $\hbar\Omega$ and take the trace. The commutator drops out because $\mathrm{Tr}(\Omega[\Omega,W])=0$. Cyclic permutation gives $\mathrm{Tr}(\Omega\{v,\partial_xW\})=\mathrm{Tr}(\{\Omega,v\}\,\partial_xW)$. What remains is a continuity equation with the flux
\begin{equation}
J=\frac{1}{VN_q}\sum_q\sum_{ss'}\hbar\,\frac{\omega_s+\omega_{s'}}{2}\,v_{s's}W_{ss'}.
\label{flux}
\end{equation}
A constant that could be added to $J$ is set to zero, so that $J=0$ in equilibrium. There $W$ is diagonal, and the terms at $q$ and $-q$ cancel because $v_{ss}$ is odd in $q$.

\subsection*{Problem 4: The conductivity}

Add collisions that drive $W$ towards local equilibrium. In the mode basis let
\begin{equation}
\left(\partial_tW_{ss'}\right)_{\rm coll}=-G_{ss'}\left(W_{ss'}-n_s\delta_{ss'}\right),\qquad
G_{ss'}=\frac{\Gamma_s+\Gamma_{s'}}{2},
\end{equation}
where $n_s$ is the Bose--Einstein occupation at the local temperature $T(x)$, and $\Gamma_s$ is even in $q$. Find $\kappa$ to first order in a steady, uniform gradient.

\textbf{Solution.} Write $W_{ss'}=n_s\delta_{ss'}+\delta W_{ss'}$. The term $\partial_x\delta W$ is of second order and is dropped. The heat capacity of a mode is
\begin{equation}
C_s=\hbar\omega_s\frac{\partial n_s}{\partial T}
=k_B\left[\frac{y_s/2}{\sinh(y_s/2)}\right]^2,\qquad y_s=\frac{\hbar\omega_s}{k_BT},
\label{heatcap}
\end{equation}
so $\partial n_s/\partial T=C_s/(\hbar\omega_s)$. The steady state of (\ref{drift}) with collisions is
\begin{equation}
\left[G_{ss'}+i(\omega_s-\omega_{s'})\right]\delta W_{ss'}
=-\frac{v_{ss'}}{2\hbar}\left(\frac{C_s}{\omega_s}+\frac{C_{s'}}{\omega_{s'}}\right)\partial_xT.
\label{steady}
\end{equation}
Insert $\delta W_{ss'}$ into (\ref{flux}). Exchanging $s$ and $s'$ leaves every factor unchanged except $1/[G_{ss'}+i(\omega_s-\omega_{s'})]$, which turns into its complex conjugate. The sum therefore keeps the real part:
\begin{equation}
\kappa=\frac{1}{VN_q}\sum_q\sum_{ss'}\frac{\omega_s+\omega_{s'}}{4}
\left(\frac{C_s}{\omega_s}+\frac{C_{s'}}{\omega_{s'}}\right)
\frac{|v_{ss'}|^2\,G_{ss'}}{(\omega_s-\omega_{s'})^2+G_{ss'}^2}.
\label{kappa}
\end{equation}

The collision term must also conserve energy. It removes energy at a rate proportional to $\sum_{qs}\hbar\omega_s\Gamma_s\,\delta W_{ss}=-\partial_xT\sum_{qs}C_sv_{ss}$. This sum vanishes because $C_s$ is even in $q$ and $v_{ss}$ is odd.

\subsection*{Problem 5: Populations and coherences}

Split (\ref{kappa}) into its diagonal and off-diagonal parts, and find how each depends on the linewidth.

\textbf{Solution.} For $s=s'$ the prefactor is $\frac{\omega_s}{2}\,\frac{2}{\omega_s}\,C_s=C_s$ and the Lorentzian is $1/\Gamma_s$. Hence $\kappa=\kappa_P+\kappa_C$ with
\begin{equation}
\kappa_P=\frac{1}{VN_q}\sum_{qs}\frac{C_sv_{ss}^2}{\Gamma_s},
\end{equation}
\begin{equation}
\kappa_C=\frac{1}{VN_q}\sum_q\sum_{s\neq s'}\frac{\omega_s+\omega_{s'}}{4}
\left(\frac{C_s}{\omega_s}+\frac{C_{s'}}{\omega_{s'}}\right)
\frac{|v_{ss'}|^2\,G_{ss'}}{(\omega_s-\omega_{s'})^2+G_{ss'}^2}.
\label{kc}
\end{equation}
The first part is the relaxation-time result of the phonon Boltzmann equation. The second is the coherence conductivity, in which each pair of modes is counted in both orders.

Consider one pair with separation $\Delta=|\omega_s-\omega_{s'}|>0$. Its Lorentzian factor $G/(\Delta^2+G^2)$ behaves as follows.
\begin{itemize}
\item For $G\ll\Delta$ it tends to $G/\Delta^2$. Damping then increases the coherence part while it lowers the population part.
\item Its derivative with respect to $G$ vanishes at $G=\Delta$, where it has its maximum $1/(2\Delta)$.
\item For $G\gg\Delta$ it tends to $1/G$, the same dependence as for a population.
\end{itemize}

If several modes share one frequency and one $\Gamma$, each of their pairs contributes $C|v_{ss'}|^2/\Gamma$. Their sum, diagonal terms included, is $C/\Gamma$ times the trace of the square of the velocity block. A unitary change of basis within the group leaves this trace unchanged. It can move weight between $\kappa_P$ and $\kappa_C$, but $\kappa$ stays the same.

\subsection*{Problem 6: Two cation sites in a model oxide}

Model the cations of a hafnium-based memory oxide as parallel, independent chains along $x$. Ions of mass $m$ sit at a spacing $a/2$ on two alternating kinds of site and move along $x$. A spring $k_1$ or $k_2$, with $k_1>k_2$, ties each ion to an oxygen frame that is held still, and a spring $k_3$ joins it to each neighbour in the chain. Find the frequencies and the velocity matrix.

\textbf{Solution.} With $\theta=qa/2$, the two neighbours of an ion enter with phases $e^{\pm i\theta}$, so
\begin{equation}
D=\begin{pmatrix}\alpha&-\beta\cos\theta\\-\beta\cos\theta&\gamma\end{pmatrix},\quad
\alpha=\frac{k_1+2k_3}{m},\quad\gamma=\frac{k_2+2k_3}{m},\quad\beta=\frac{2k_3}{m}.
\end{equation}
The eigenvalues are
\begin{equation}
\omega_\pm^2=\frac{\alpha+\gamma\pm S}{2},\qquad
S=\sqrt{(\alpha-\gamma)^2+4\beta^2\cos^2\theta}.
\label{freq}
\end{equation}
Define $\varphi$ by $\cos\varphi=(\alpha-\gamma)/S$ and $\sin\varphi=-2\beta\cos\theta/S$. The eigenvectors are $e_+=(\cos\frac\varphi2,\sin\frac\varphi2)$ and $e_-=(-\sin\frac\varphi2,\cos\frac\varphi2)$. The derivative $\partial_qD$ has zero diagonal, and both its off-diagonal elements equal $(a/2)\beta\sin\theta$. Its matrix elements in the mode basis are this factor times $\sin\varphi$ for $++$, $-\sin\varphi$ for $--$ and $\cos\varphi$ for $+-$. Equation (\ref{vel}) then gives
\begin{equation}
v_{\pm\pm}=\mp\frac a2\,\frac{\beta^2\sin\theta\cos\theta}{\omega_\pm S},\qquad
v_{+-}=\frac a2\,\frac{\beta\,(\alpha-\gamma)\sin\theta}{S\,(\omega_++\omega_-)}.
\label{chainv}
\end{equation}
At the zone boundary, $\theta=\pi/2$, both group velocities vanish while $v_{+-}$ does not. The populations of these modes carry no heat there, but their coherence does. If the two sites were equal, $\alpha=\gamma$, then $v_{+-}$ would vanish for $\theta<\pi/2$, and the populations would carry all the heat.

\subsection*{Problem 7: Which channel carries the heat?}

Evaluate $\kappa_P$ and $\kappa_C$ of the model oxide at 300 K for several linewidths, with one $\Gamma$ common to all modes. The ion mass is 178.49 amu. The assumed parameters are $k_1=200$ N/m, $k_2=160$ N/m, $k_3=20$ N/m, $a=0.5$ nm, a cross-section $A=0.13$ nm$^2$ per chain, and the assumed linewidths $\Gamma=1$, 2, 4 and 8 ps$^{-1}$.

\textbf{Solution.} The cell volume is $V=Aa$. For a long chain the average over $q$ becomes an integral over $-\pi/2<\theta<\pi/2$. The integrand is even, so
\begin{equation}
\kappa_P=\frac{2}{\pi Aa\,\Gamma}\int_0^{\pi/2}\left(C_+v_{++}^2+C_-v_{--}^2\right)d\theta,
\label{finalp}
\end{equation}
\begin{equation}
\kappa_C=\frac{2}{\pi Aa}\int_0^{\pi/2}\frac{\omega_++\omega_-}{2}
\left(\frac{C_+}{\omega_+}+\frac{C_-}{\omega_-}\right)
\frac{v_{+-}^2\,\Gamma}{(\omega_+-\omega_-)^2+\Gamma^2}\,d\theta.
\label{finalc}
\end{equation}
The factor $1/2$ in (\ref{finalc}) is the $1/4$ of (\ref{kc}) times the two orders of the pair.

By (\ref{freq}) the extreme frequencies lie at $\theta=0$, where $S$ is largest. They are 24.3 and 29.9 ps$^{-1}$, so every mode has $\omega>\Gamma$ for all the linewidths used. At the zone boundary the branches are 2.48 ps$^{-1}$ apart. Inserting (\ref{heatcap}), (\ref{freq}) and (\ref{chainv}) gives, with conductivities in mW\,m$^{-1}$\,K$^{-1}$:

\begin{center}
\begin{tabular}{cccc}
$\Gamma$ (ps$^{-1}$) & $\kappa_P$ & $\kappa_C$ & $\kappa_C/\kappa$ \\
\hline
1 & 30.6 & 5.07 & 0.142 \\
2 & 15.3 & 7.59 & 0.332 \\
4 & 7.64 & 7.71 & 0.502 \\
8 & 3.82 & 5.29 & 0.580 \\
\end{tabular}
\end{center}

These values are the contribution of the cations' motion along $x$ in the model. They are not the conductivity of a real oxide film, since the frame is held still and the springs and linewidths are assumed.

The populations carry more heat at $\Gamma=2$ ps$^{-1}$, and the coherences carry more at $\Gamma=8$ ps$^{-1}$. There is one crossover between these values. The product $\Gamma\kappa_P$ does not depend on $\Gamma$, while $\Gamma\kappa_C$ contains the factor $\Gamma^2/[(\omega_+-\omega_-)^2+\Gamma^2]$, which rises with $\Gamma$ at every $\theta$. The ratio $\kappa_C/\kappa_P$ therefore rises steadily.

From the first row to the last, $\kappa_P$ falls by a factor of 8.0, but the total $\kappa$ falls by a factor of 3.91. A calculation that kept the populations alone would overstate the effect of damping on the heat flow in this model.